# Misfit strain and the Landau coefficients of a clamped ferroelectric film: a numerical check

```python
"""
Result under test: a ferroelectric film, polarized along its normal and clamped
in plane to a square substrate with misfit strain um, has the Landau coefficients
    quadratic: a1  - 2*Q12*um/(s11+s12)
    quartic:   a11 + Q12**2/(s11+s12)
for the energy density a1*P^2 + a11*P^4 + a111*P^6 + a1111*P^8 at zero stress.
s11, s12, s44: elastic compliances; Q11, Q12, Q44: electrostriction (strain=Q*P^2).
a12, a112, a1112: couplings between in-plane and out-of-plane polarization.
Strains and stresses use Voigt order 11,22,33,23,13,12 with engineering shears.
Internal values are SI, except the barrier in eV. Material inputs are rough, rounded values in the
regime of barium titanate; they are not a fit to one measured film.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

a0, T0 = 4.0e5, 390.0
a11, a111, a1111 = -2.1e8, 1.3e9, 3.9e10
a12, a112, a1112 = 8.0e8, -2.0e9, 2.5e10
s11, s12, s44 = 8.3e-12, -2.7e-12, 9.2e-12
Q11, Q12, Q44 = 0.11, -0.043, 0.059
T, misfit = 300.0, -0.02
thickness, screening = 4.0e-9, 0.01e-9
breakdown_field, barrier_eV = 5.0e8, 1.0
T_hot = 358.0
material = (s11, s12, s44, Q11, Q12, Q44)


def compliance(mat):
    S = np.diag([mat[0]] * 3 + [mat[2]] * 3)
    for i in range(3):
        for j in range(3):
            if i != j:
                S[i, j] = mat[1]
    return S


def free_strain(P, mat):
    q11, q12, q44 = mat[3:]
    x = np.asarray(P, float) ** 2
    normal = q11 * x + q12 * (x.sum() - x)
    return np.r_[normal, q44 * P[1] * P[2], q44 * P[0] * P[2], q44 * P[0] * P[1]]


def relax(P, um, mat=material):
    """Minimize strain energy over the free strains; return energy and stress."""
    C = np.linalg.inv(compliance(mat))
    held, free = [0, 1, 5], [2, 3, 4]
    du = np.zeros(6)
    du[held] = np.array([um, um, 0.0]) - free_strain(P, mat)[held]
    du[free] = -np.linalg.solve(C[np.ix_(free, free)],
                                C[np.ix_(free, held)] @ du[held])
    return 0.5 * du @ C @ du, C @ du


def landau(P, temp):
    """Stress-free energy for P2=0; complete to first order in P1^2."""
    x, z = P[0] ** 2, P[2] ** 2
    return (a0 * (temp - T0) * (x + z) + a11 * (x**2 + z**2) + a12 * x * z
            + a111 * (x**3 + z**3) + a112 * (x**2 * z + x * z**2)
            + a1111 * (x**4 + z**4) + a1112 * (x**3 * z + x * z**3))


def clamped_energy(P, um, temp):
    return landau(P, temp) + relax(P, um)[0]


def stress_part(P, stress, mat=material):
    return -0.5 * stress @ compliance(mat) @ stress - stress @ free_strain(P, mat)


def coefficients(um, temp, softening=1.0):
    ssum = softening * (s11 + s12)
    return a0 * (temp - T0) - 2 * Q12 * um / ssum, a11 + Q12**2 / ssum


def polynomial(P, c2, c4):
    x = P * P
    return c2 * x + c4 * x**2 + a111 * x**3 + a1111 * x**4


def slope(P, c2, c4):
    return 2*c2*P + 4*c4*P**3 + 6*a111*P**5 + 8*a1111*P**7


def polarization(c2, c4):
    roots = np.roots([4 * a1111, 3 * a111, 2 * c4, c2])
    options = [0.0] + [np.sqrt(r.real) for r in roots
                       if abs(r.imag) < 1e-10 and r.real > 0]
    return min(options, key=lambda p: polynomial(p, c2, c4))


def extract(function):
    """Quadratic in x=P3^2 from three points, checked at a fourth."""
    h = 0.05
    f = [function(np.array([0.0, 0.0, np.sqrt(k * h)])) for k in range(4)]
    first = (4 * f[1] - f[2] - 3 * f[0]) / (2 * h)
    second = (f[2] - 2 * f[1] + f[0]) / (2 * h**2)
    scale = max(abs(v) for v in f)
    assert abs(f[3] - f[0] - 3*h*first - 9*h*h*second) < 1e-9 * scale
    return first, second


# Coefficients from strain relaxation, for the example and random materials.
rng = np.random.default_rng(4)
materials = [material]
while len(materials) < 9:
    trial = (rng.uniform(3, 12) * 1e-12, rng.uniform(-7, 5) * 1e-12,
             rng.uniform(3, 15) * 1e-12, rng.uniform(0.03, 0.15),
             rng.uniform(-0.06, 0.06), rng.uniform(0.01, 0.08))
    if np.linalg.eigvalsh(compliance(trial) * 1e12).min() > 0.2:
        materials.append(trial)
largest_error = 0.0
for mat in materials:
    ssum = mat[0] + mat[1]
    assert ssum > 0
    for um in (-0.02, 0.0, 0.013):
        found2, found4 = extract(lambda P: relax(P, um, mat)[0])
        scale2 = 2 * abs(mat[4]) * 0.02 / ssum
        scale4 = mat[4] ** 2 / ssum
        err2 = abs(found2 + 2 * mat[4] * um / ssum) / scale2
        err4 = abs(found4 - scale4) / scale4
        # A small Q12 leaves its terms as differences of larger elastic energies.
        assert err2 < 1e-6 and err4 < 1e-5
        if mat is material:
            largest_error = max(largest_error, err2, err4)

# The untransformed stress potential loses the misfit term.
wrong2, wrong4 = extract(lambda P: stress_part(P, relax(P, misfit)[1]))
shift2 = -2 * Q12 * misfit / (s11 + s12)
shift4 = Q12**2 / (s11 + s12)
assert abs(wrong2) < 1e-8 * abs(shift2)
assert np.isclose(wrong4, shift4, rtol=1e-8)

# Stress, strain derivative and electric equation of state.
p_test = np.array([0.0, 0.0, 0.2])
stress = relax(p_test, misfit)[1]
expected_stress = (misfit - Q12 * 0.2**2) / (s11 + s12)
assert np.allclose(stress[:2], expected_stress, rtol=1e-10)
h = 1e-5
strain_slope = (relax(p_test, misfit+h)[0] - relax(p_test, misfit-h)[0]) / (2*h)
assert np.isclose(strain_slope, 2 * expected_stress, rtol=1e-7)
dp = np.array([0.0, 0.0, 1e-5])
fixed_stress_field = (landau(p_test+dp, T) + stress_part(p_test+dp, stress)
                      - landau(p_test-dp, T) - stress_part(p_test-dp, stress)) / 2e-5
c2, c4 = coefficients(misfit, T)
assert np.isclose(fixed_stress_field, slope(0.2, c2, c4), rtol=1e-6)

# Polarization by direct minimization of the relaxed energy.
P_film = polarization(c2, c4)
direct = minimize_scalar(lambda p: clamped_energy([0, 0, p], misfit, T),
                         bounds=(0.05, 0.6), method="bounded",
                         options={"xatol": 1e-9}).x
assert np.isclose(P_film, direct, rtol=1e-5)
P_free = polarization(a0 * (T - T0), a11)

# The free transition jumps; for these inputs, and with P held along the normal,
# the clamped one is continuous.
best = minimize_scalar(lambda x: a11*x + a111*x**2 + a1111*x**3,
                       bounds=(0, 0.2), method="bounded", options={"xatol": 1e-12})
T_free, P_jump = T0 - best.fun / a0, np.sqrt(best.x)
p_grid = np.linspace(0, 0.4, 40001)
below = p_grid[np.argmin(polynomial(p_grid, a0*(T_free-0.05-T0), a11))]
above = p_grid[np.argmin(polynomial(p_grid, a0*(T_free+0.05-T0), a11))]
assert above == 0 and abs(below - P_jump) < 0.005
for um in (misfit, 0.0):
    T_star = T0 + 2 * Q12 * um / (a0 * (s11 + s12))
    near = minimize_scalar(lambda p: clamped_energy([0, 0, p], um, T_star-0.2),
                           bounds=(1e-4, 0.1), method="bounded",
                           options={"xatol": 1e-9}).x
    assert np.isclose(near, np.sqrt(a0 * 0.2 / (2 * c4)), rtol=0.01)
    energies = [clamped_energy([0, 0, p], um, T_star + 0.2)
                for p in np.linspace(0, 0.4, 401)]
    assert np.argmin(energies) == 0
T_film = T0 + 2 * Q12 * misfit / (a0 * (s11 + s12))


def inplane_coefficient(P, um):
    ssum = s11 + s12
    return (a0*(T-T0) - um*(Q11+Q12)/ssum
            + (a12 + Q12*(Q11+Q12)/ssum)*P**2 + a112*P**4 + a1112*P**6)


def check_inplane(P, um):
    step = 1e-3
    found = (clamped_energy([step, 0, P], um, T)
             - clamped_energy([0, 0, P], um, T)) / step**2
    assert np.isclose(found, inplane_coefficient(P, um), rtol=1e-3)
    assert found > 0
    return found


inplane = check_inplane(P_film, misfit)

# Imperfect electrodes: solve the voltage loop and compare with minimization.
depol2 = screening / (const.epsilon_0 * (thickness + 2 * screening))
P_depol = polarization(c2 + depol2, c4)


def voltage_loop(P):
    field = slope(P, c2, c4)
    return field*thickness + 2*screening*(field + P/const.epsilon_0)


P_loop = brentq(voltage_loop, 0.05, P_film)
assert np.isclose(P_depol, P_loop, rtol=1e-8)
check_inplane(P_depol, misfit)
E_depol = slope(P_depol, c2, c4)
critical_thickness = brentq(
    lambda d: c2 + screening/(const.epsilon_0*(d+2*screening)), 1e-10, 1e-7)
assert polarization(c2 + screening/(const.epsilon_0
                    * (0.99*critical_thickness+2*screening)), c4) == 0
assert polarization(c2 + screening/(const.epsilon_0
                    * (1.01*critical_thickness+2*screening)), c4) > 0

# Other effects omitted by the ideal model.
half2, half4 = coefficients(misfit / 2, T)
P_half = polarization(half2, half4)
P_soft = polarization(*coefficients(misfit, T, 1.2))
P_hot = polarization(*coefficients(misfit, T_hot))
coercive = -minimize_scalar(lambda p: slope(p, c2, c4), bounds=(0, P_film),
                            method="bounded").fun
voltage = coercive * thickness
assert voltage < barrier_eV


def decay(position):
    barrier = const.e * (barrier_eV - voltage * position / thickness)
    return np.sqrt(2 * const.m_e * barrier) / const.hbar


exponent = 2 * thickness * quad(lambda y: decay(y * thickness), 0, 1)[0]


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


print("INPUTS (rough, rounded; barium titanate regime)")
show("a0", a0, "J m/(C^2 K)")
print(f"T0, T, hot T: {T0:.0f}, {T:.0f}, {T_hot:.0f} K")
show("a11", a11, "J m^5/C^4")
show("a111", a111, "J m^9/C^6")
show("a1111", a1111, "J m^13/C^8")
show("a12", a12, "J m^5/C^4")
show("a112", a112, "J m^9/C^6")
show("a1112", a1112, "J m^13/C^8")
print(f"s11, s12, s44: {s11*1e12:.1f}, {s12*1e12:.1f}, {s44*1e12:.1f} 1e-12/Pa")
print(f"Q11, Q12, Q44: {Q11:.3f}, {Q12:.3f}, {Q44:.3f} m^4/C^2")
show("misfit", misfit * 100, "%")
show("film thickness", thickness * 1e9, "nm")
show("screening length per electrode", screening * 1e9, "nm")
show("rough breakdown field", breakdown_field / 1e8, "MV/cm")
show("rough barrier, free-electron mass", barrier_eV, "eV")
print("CLAMPED COEFFICIENTS AT 300 K")
show("s11+s12", (s11 + s12) * 1e12, "1e-12/Pa")
show("stress-free quadratic a1", a0 * (T - T0), "J m/C^2")
show("misfit shift", shift2, "J m/C^2")
show("clamped quadratic a3*", c2, "J m/C^2")
show("quartic correction", shift4, "J m^5/C^4")
show("clamped quartic a33*", c4, "J m^5/C^4")
show("largest relative coefficient error", largest_error, "(no unit)", 2)
show("misfit shift without Legendre term / true", wrong2/shift2, "(no unit)", 2)
print("IDEAL FILM")
show("free-crystal polarization", P_free * 100, "uC/cm2")
show("clamped-film polarization", P_film * 100, "uC/cm2")
show("in-plane stress at P=0", misfit/(s11+s12)/1e9, "GPa")
show("in-plane stress at film P", relax([0,0,P_film], misfit)[1][0]/1e9, "GPa")
show("free transition temperature", T_free, "K")
show("free polarization jump", P_jump * 100, "uC/cm2")
show("formal clamped transition", T_film, "K")
show("in-plane P1^2 coefficient", inplane, "J m/C^2")
show("homogeneous coercive field", coercive / 1e8, "MV/cm")
show("coercive voltage", voltage, "V")
for um in (-0.02, -0.015, -0.01):
    q2, q4 = coefficients(um, T)
    p = polarization(q2, q4)
    check_inplane(p, um)
    print(f"misfit {um*100:.1f} %: a3*={q2:.3e} J m/C^2, P={p*100:.2f} uC/cm2")
print("NEGLECTED EFFECTS")
show("depolarization quadratic term", depol2, "J m/C^2")
show("a3* with depolarization", c2 + depol2, "J m/C^2")
show("P with depolarization", P_depol * 100, "uC/cm2")
show("depolarization field", E_depol / 1e8, "MV/cm")
show("minimum thickness for uniform out-of-plane P", critical_thickness * 1e9, "nm")
show("zero-misfit a3 with depolarization", a0*(T-T0)+depol2, "J m/C^2")
show("P with half the misfit, ideal electrodes", P_half * 100, "uC/cm2")
show("half-misfit a3 with depolarization", half2+depol2, "J m/C^2")
show("P with 20 % larger s11+s12, ideal electrodes", P_soft * 100, "uC/cm2")
show("P at 358 K, ideal electrodes", P_hot * 100, "uC/cm2")
show("coercive / breakdown field", coercive/breakdown_field, "(no unit)", 3)
show("WKB transmission at ideal-electrode coercive voltage", np.exp(-exponent), "(no unit)", 2)
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough, rounded; barium titanate regime)
a0: 4e+05 J m/(C^2 K)
T0, T, hot T: 390, 300, 358 K
a11: -2.1e+08 J m^5/C^4
a111: 1.3e+09 J m^9/C^6
a1111: 3.9e+10 J m^13/C^8
a12: 8e+08 J m^5/C^4
a112: -2e+09 J m^9/C^6
a1112: 2.5e+10 J m^13/C^8
s11, s12, s44: 8.3, -2.7, 9.2 1e-12/Pa
Q11, Q12, Q44: 0.110, -0.043, 0.059 m^4/C^2
misfit: -2 %
film thickness: 4 nm
screening length per electrode: 0.01 nm
rough breakdown field: 5 MV/cm
rough barrier, free-electron mass: 1 eV
CLAMPED COEFFICIENTS AT 300 K
s11+s12: 5.6 1e-12/Pa
stress-free quadratic a1: -3.6e+07 J m/C^2
misfit shift: -3.071e+08 J m/C^2
clamped quadratic a3*: -3.431e+08 J m/C^2
quartic correction: 3.302e+08 J m^5/C^4
clamped quartic a33*: 1.202e+08 J m^5/C^4
largest relative coefficient error: 1.3e-14 (no unit)
misfit shift without Legendre term / true: 2.9e-15 (no unit)
IDEAL FILM
free-crystal polarization: 25.86 uC/cm2
clamped-film polarization: 34.43 uC/cm2
in-plane stress at P=0: -3.571 GPa
in-plane stress at film P: -2.661 GPa
free transition temperature: 400.3 K
free polarization jump: 18.08 uC/cm2
formal clamped transition: 1158 K
in-plane P1^2 coefficient: 2.507e+08 J m/C^2
homogeneous coercive field: 1.377 MV/cm
coercive voltage: 0.5506 V
misfit -2.0 %: a3*=-3.431e+08 J m/C^2, P=34.43 uC/cm2
misfit -1.5 %: a3*=-2.664e+08 J m/C^2, P=32.83 uC/cm2
misfit -1.0 %: a3*=-1.896e+08 J m/C^2, P=30.75 uC/cm2
NEGLECTED EFFECTS
depolarization quadratic term: 2.809e+08 J m/C^2
a3* with depolarization: -6.22e+07 J m/C^2
P with depolarization: 24.5 uC/cm2
depolarization field: -1.377 MV/cm
minimum thickness for uniform out-of-plane P: 3.271 nm
zero-misfit a3 with depolarization: 2.449e+08 J m/C^2
P with half the misfit, ideal electrodes: 30.75 uC/cm2
half-misfit a3 with depolarization: 9.138e+07 J m/C^2
P with 20 % larger s11+s12, ideal electrodes: 33.67 uC/cm2
P at 358 K, ideal electrodes: 33.98 uC/cm2
coercive / breakdown field: 0.275 (no unit)
WKB transmission at ideal-electrode coercive voltage: 8.7e-16 (no unit)
finished without a failed check
```
